# Thermal Landau-Zener passages and the high-temperature capture rate at a defect

## The result

Let an electron and a defect have two diabatic energy curves along one lattice coordinate: $i$ with the electron free, $f$ with it captured. Both are harmonic with angular frequency $\omega$. The minimum of $f$ lies $\Delta E$ below that of $i$, the relaxation energy is $\lambda$, and the electronic coupling is a real constant $H$. If the lattice is classical and in equilibrium in well $i$, averaging over passages through the crossing gives

$$k=\frac{\omega}{2\pi}e^{-E_b/k_BT}\int_0^\infty dx\,e^{-x}P(x),\qquad E_b=\frac{(\lambda-\Delta E)^2}{4\lambda}.\tag{1}$$

Here $P$ is the capture probability in one encounter and $xk_BT$ is the kinetic energy at the crossing. For weak coupling,

$$k\to\frac{2\pi H^2}{\hbar}\frac{e^{-E_b/k_BT}}{\sqrt{4\pi\lambda k_BT}},\tag{2}$$

which is the high-temperature golden-rule rate. Weak coupling alone does not suffice: the lattice must also be classical. I keep $\hbar$ explicit, because the example is in eV, nm and cm³/s.

## Simplest case: one passage at constant speed

Let the gap $V_i-V_f=\alpha t$ grow linearly, with $\alpha>0$, and set $\beta=\alpha/\hbar$. With the diabatic phases removed, the amplitudes obey

$$i\hbar\dot c_i=He^{i\beta t^2/2}c_f,\qquad i\hbar\dot c_f=He^{-i\beta t^2/2}c_i .$$

Start with $c_i=1$. Iterating the equations gives $c_i(\infty)=\sum_n(-H^2/\hbar^2)^nA_n$, with $A_0=1$ and

$$A_n=\int_{t_1>t_2>\dots>t_{2n}}\exp\Big[\tfrac{i\beta}{2}\sum_{k=1}^n(t_{2k-1}^2-t_{2k}^2)\Big]dt_1\cdots dt_{2n}.$$

Put $y_k=t_{2k-1}-t_{2k}\ge0$ and $x_k=t_{2k}-\sum_{j>k}y_j$. This change of variables has unit Jacobian. The condition $t_{2k}>t_{2k+1}$ becomes $x_k>x_{k+1}$, and

$$\sum_k(t_{2k-1}^2-t_{2k}^2)=\sum_ky_k(2t_{2k}+y_k)=2\sum_kx_ky_k+\Big(\sum_ky_k\Big)^2 .$$

The integrand is symmetric under permutations of the pairs $(x_k,y_k)$, so the ordering of the $x_k$ can be dropped in exchange for a factor $1/n!$. Each $x_k$ integral gives $(2\pi/\beta)\delta(y_k)$. With a symmetric cutoff in $x_k$, the half-line $y_k\ge0$ takes half of this delta function. Hence $A_n=(\pi/\beta)^n/n!$, the series is an exponential, and the hopping probability is

$$p=1-|c_i(\infty)|^2=1-e^{-y},\qquad y=\frac{2\pi H^2}{\hbar\alpha}.\tag{3}$$

This is the Landau-Zener formula. For small $H$ it gives $p\simeq y$, proportional to $H^2$ and to the time spent near the crossing. As a test at finite coupling, I integrated the two-state Schrödinger equation with $\hbar=\alpha=1$. For $H=0.3$ the dynamics gave $p=0.43193$, against 0.43192 from (3).

## From one passage to an encounter

**Two passages.** Suppose the lattice crosses, turns round and crosses back. The final state $f$ is reached by hopping at the first passage or at the second. Each path has an amplitude of magnitude $\sqrt{p(1-p)}$. If $\chi$ is their relative phase,

$$P=p(1-p)|1+e^{i\chi}|^2=4p(1-p)\cos^2(\chi/2).$$

The phase varies with the energy of the excursion. When it covers many cycles within the thermal distribution, $\cos^2(\chi/2)$ averages to $1/2$ and

$$P=2p(1-p).\tag{4}$$

A direct integration along parabolic gap paths, with $H=0.25$ and crossing slopes of magnitude 1 in the same units, gave a mean over 200 phases of 0.4385. Equation (4) gives 0.4386. The largest single value was 0.877, as the coherent expression requires.

**Where the minima lie.** Equation (4) assumes that both curves send the lattice back to the crossing after the first passage. This holds when the crossing lies outside the two minima. If it lies between them, a lattice that hops at once moves toward the minimum of $f$ and relaxes there. One that stays on $i$ returns.

Let $u$ be the eventual capture probability for this returning lattice. Staying on $i$ means no capture. Hopping to $f$, with probability $p$, leads to another turn and another passage. That passage leaves it on $f$ with probability $1-p$, or puts it back on $i$ with probability $p$. Thus

$$u=p[(1-p)+pu]\quad\Rightarrow\quad u=\frac{p(1-p)}{1-p^2}=\frac{p}{1+p},$$

$$P=p+(1-p)u=\frac{2p}{1+p}.\tag{5}$$

Energy conservation makes the speed, and hence $p$, the same at each passage of an encounter. Phases are again taken as averaged.

For small $p$, both (4) and (5) equal $2p-2p^2+O(p^3)$. They part at strong coupling. As $p\to1$, (5) tends to 1, while (4) tends to 0 because the second hop undoes the first.

## Harmonic wells and the thermal average

Use a mass-weighted coordinate $Q$, so that kinetic energy is $v^2/2$:

$$V_i=\tfrac12\omega^2Q^2,\qquad V_f=\tfrac12\omega^2(Q-\Delta Q)^2-\Delta E,\qquad \lambda=\tfrac12\omega^2\Delta Q^2 .$$

Subtracting,

$$V_i-V_f=\omega^2\Delta Q\,Q-\lambda+\Delta E=F(Q-Q_c),$$

$$F=\omega^2\Delta Q=\omega\sqrt{2\lambda},\qquad Q_c=\frac{\lambda-\Delta E}{F}.$$

The barrier is $\omega^2Q_c^2/2=(\lambda-\Delta E)^2/(4\lambda)=E_b$. For $|\Delta E|<\lambda$ the crossing lies between the minima and (5) applies. For $\Delta E>\lambda$ it lies at $Q_c<0$, outside both, and (4) applies.

The equilibrium density in well $i$ is

$$\rho(Q,v)=\frac{\omega}{2\pi k_BT}\exp\Big[-\frac{v^2+\omega^2Q^2}{2k_BT}\Big].$$

An encounter begins when the lattice reaches $Q_c$ moving away from the minimum of $i$. With $v$ now the speed in that direction, the rate of such events is $v\rho(Q_c,v)\,dv$. Hence $k=\int_0^\infty v\rho P\,dv$. The substitution $x=v^2/(2k_BT)$, $v\,dv=k_BT\,dx$ gives equation (1).

As a limit, put $P=1$. Then $k=(\omega/2\pi)e^{-E_b/k_BT}$, the classical frequency of reaching the barrier. This ceiling requires the bath to restore equilibrium between encounters, yet disturb the motion little during one.

The gap changes at the rate $\alpha=Fv$. Since $v=\sqrt{2xk_BT}$,

$$Fv=\omega\sqrt{2\lambda}\sqrt{2xk_BT}=2\omega\sqrt{\lambda k_BTx},$$

$$y=\frac{a}{\sqrt x},\qquad a=\frac{\pi H^2}{\hbar\omega\sqrt{\lambda k_BT}}.\tag{6}$$

The number $a$ measures the coupling for a thermal passage.

## The weak-coupling limit

For $a\ll1$, $P\simeq2y=2a/\sqrt x$ in either geometry. Since $\int_0^\infty e^{-x}x^{-1/2}dx=\sqrt\pi$,

$$k\simeq\frac{\omega}{2\pi}e^{-E_b/k_BT}\,2\sqrt\pi\,a=\frac{H^2}{\hbar}\sqrt{\frac{\pi}{\lambda k_BT}}\,e^{-E_b/k_BT}.$$

This is (2), since $2\pi/\sqrt{4\pi}=\sqrt\pi$.

A second route shows why $v$ disappears. The flux is proportional to $v$ and the hopping probability to $1/v$, so their product depends on the position density alone. Counting both directions of passage,

$$k=\frac{2\pi H^2}{\hbar}\langle\delta(V_i-V_f)\rangle=\frac{2\pi H^2}{\hbar F}\,\frac{\omega}{\sqrt{2\pi k_BT}}e^{-E_b/k_BT}.$$

Inserting $F=\omega\sqrt{2\lambda}$ gives (2) again. The factor 2 from the double passage is therefore the two signs of velocity in the classical average.

## How weak is weak?

For a crossing outside the minima, (4) reads $P=2(e^{-y}-e^{-2y})$. Define

$$J(a)=\int_0^\infty e^{-x-a/\sqrt x}dx=\frac1{2\pi i}\int_{c-i\infty}^{c+i\infty}\Gamma(s)\,\Gamma(1+s/2)\,a^{-s}ds,\quad c>0,$$

where the Mellin form $e^{-y}=\frac1{2\pi i}\int\Gamma(s)y^{-s}ds$ was inserted and the $x$ integral done. Moving the contour left collects residues. The pole at $s=0$ gives 1 and that at $s=-1$ gives $-\sqrt\pi\,a$. Near $s=-2+\delta$,

$$\Gamma(s)=\tfrac12\Big(\tfrac1\delta+\tfrac32-\gamma\Big)+\dots,\quad \Gamma(\delta/2)=\tfrac2\delta-\gamma+\dots,\quad a^{-s}=a^2(1-\delta\ln a+\dots),$$

with $\gamma$ Euler's constant. The coefficient of $1/\delta$ in the product is $a^2[\ln(1/a)+\tfrac32(1-\gamma)]$. Therefore, with $k_{\rm GR}$ the rate (2),

$$\frac{k}{k_{\rm GR}}=\frac{J(a)-J(2a)}{\sqrt\pi\,a}=1-\frac{a}{\sqrt\pi}\Big[3\ln\frac1a+\frac92(1-\gamma)-4\ln2\Big]+O(a^2).\tag{7}$$

The logarithm comes from slow passages: the second-order term in $P$ is $-3y^2=-3a^2/x$, whose thermal integral would diverge at $x=0$. However small $H$ is, sufficiently slow passages are not weakly coupled within (3). At the turning point itself the constant-speed assumption fails, so (7) is a property of the Landau-Zener average, not an accurate quantum correction.

For $\lambda=0.30$ eV, $\hbar\omega=40$ meV and 500 K, numerical averages give the following ratios to (2). The "outside" column takes $\Delta E=0.60$ eV, so $E_b=0.075$ eV. The "between" column uses the same $\lambda$ and $E_b$ with the other geometry, which forces $\Delta E=0$, a symmetric double well. The ratios depend on $a$ alone; the actions quoted below also depend on $E_b$.

| $H$ (meV) | $a$ | outside | between |
|---|---|---|---|
| 1 | 0.0007 | 0.992 | 0.992 |
| 5 | 0.017 | 0.889 | 0.900 |
| 20 | 0.28 | 0.39 | 0.49 |
| 50 | 1.7 | 0.04 | 0.15 |

Within this phase-averaged model, a deviation of about 10% from (2) already appears at $a\simeq0.02$. Both columns show the saturation of this model only, not that of the real quantum rate. At crossing kinetic energy $k_BT$ the action that sets the interference phase is only about $0.6\hbar$ for the "outside" case and $2\hbar$ for the "between" case, so the many-cycle condition behind (4) and (5) is not met at 500 K. The true reduction can be several times smaller than the table suggests at 5 meV, and less than half as large at 20 meV. The coupling also reshapes the barrier once $H$ is not small compared with $k_BT=43$ meV. This already matters at 20 meV and is severe in the last row.

## The quantum golden rule and its classical limit

Now treat the lattice quantum mechanically, still to second order in $H$. Writing the energy delta function as a time integral turns the golden rule into

$$k=\frac{H^2}{\hbar^2}\int_{-\infty}^{\infty}dt\,G(t),\qquad G(t)=\langle e^{ih_it/\hbar}e^{-ih_ft/\hbar}\rangle_i ,$$

with $h_i$, $h_f$ the lattice Hamiltonians. Let $S=\lambda/\hbar\omega$ and $D=e^{\sqrt S(b^\dagger-b)}$, where $b$ is the phonon operator. Then $h_f=Dh_iD^\dagger-\Delta E$, and

$$G=e^{i\Delta Et/\hbar}\langle D(t)D^\dagger\rangle,\qquad D(t)=e^{\sqrt S(b^\dagger e^{i\omega t}-be^{-i\omega t})}.$$

The two exponents have commutator $-2iS\sin\omega t$. Combining them therefore gives a factor $e^{-iS\sin\omega t}$ and the operator $e^{zb^\dagger-z^*b}$, with $z=\sqrt S(e^{i\omega t}-1)$. In a thermal oscillator state a linear operator is Gaussian, so the mean of this operator is $e^{-|z|^2(n+1/2)}$, where $n=1/(e^{\hbar\omega/k_BT}-1)$. Since $|z|^2=2S(1-\cos\omega t)$,

$$G=\exp\Big[\frac{i\Delta Et}{\hbar}-S(2n+1)(1-\cos\omega t)-iS\sin\omega t\Big].\tag{8}$$

For one undamped mode, (8) yields sharp lines at $\Delta E=m\hbar\omega$. Smoothing here means dividing the strength of each line by the spacing $\hbar\omega$, which amounts to integrating over one period. The identity $e^{(Z/2)(q+1/q)}=\sum_mI_m(Z)q^m$, with $q=\sqrt{(n+1)/n}\,e^{-i\omega t}$ and $Z=2S\sqrt{n(n+1)}$, gives

$$k=\frac{2\pi H^2}{\hbar^2\omega}e^{-S(2n+1)}\Big(\frac{n+1}{n}\Big)^{m/2}I_m(Z).\tag{9}$$

At high temperature $2n+1\simeq2k_BT/\hbar\omega$, and within the single period kept by the smoothing, centred on $t=0$, $G$ decays before $\omega t$ grows. The limits of that integral can then be extended to infinity. Expand $1-\cos\omega t\simeq\omega^2t^2/2$ and $\sin\omega t\simeq\omega t$:

$$k\simeq\frac{H^2}{\hbar^2}\int_{-\infty}^{\infty}dt\,\exp\Big[\frac{i(\Delta E-\lambda)t}{\hbar}-\frac{\lambda k_BT\,t^2}{\hbar^2}\Big]
=\frac{H^2}{\hbar}\sqrt{\frac\pi{\lambda k_BT}}\,e^{-E_b/k_BT}.$$

The two roads meet at (2). With $\Delta E=0.60$ eV and $H=0.1$ meV, the full Landau-Zener average divided by (9) is 1.009 at $k_BT=3\hbar\omega$ and 1.0001 at $20\hbar\omega$.

## Free carriers: an example in 4H-SiC

A free-carrier state is spread over the crystal volume $V$, so its contact coupling is $H=w/\sqrt V$. With carrier density $N$ there are $NV$ carriers, and the capture rate per empty defect is $NVk=NC$:

$$C=Vk=\frac{w^2}{\hbar}\sqrt{\frac\pi{\lambda k_BT}}\,e^{-E_b/k_BT}.\tag{10}$$

The volume cancels, and each band state is individually in the weak limit as $V\to\infty$. This does not exclude re-emission into the many band states together, estimated below.

Take a neutral deep centre with $\Delta E=0.60$ eV, $\lambda=0.30$ eV, $\hbar\omega=40$ meV and $w=0.05$ eV nm$^{3/2}$. Then $S=7.5$, $m=15$, and $\Delta Q=1.25$ amu$^{1/2}$ Å. The crossing is at $Q_c=-0.5\,\Delta Q$, outside the minima, with

$$E_b=\frac{(0.30-0.60)^2}{4\times0.30}=0.075\ \text{eV}.$$

At 500 K, $k_BT=0.0431$ eV and

$$C=\frac{0.05^2}{6.58\times10^{-16}}\sqrt{\frac{\pi}{0.30\times0.0431}}\ \frac{\text{nm}^3}{\text{s}}\times0.175
=5.9\times10^{-8}\times0.175\simeq1.0\times10^{-8}\ \frac{\text{cm}^3}{\text{s}}.$$

Dividing by the mean thermal speed, $2.26\times10^7$ cm/s, gives a cross section $\sigma\simeq4.6\times10^{-16}$ cm².

**Quantum lattice.** The ratio of (9) to (2) is 1.62 at 300 K, 1.08 at 500 K and 1.01 at 700 K. The classical rate is thus too low at room temperature. The close agreement at 700 K is partly a matter of sign: at $k_BT=3\hbar\omega$ the quantum rate is about 1% below the classical one, so the deviation passes through zero in between.

**Carrier energy.** Equation (10) describes electrons at the band edge. A kinetic energy $\varepsilon$ replaces $\Delta E$ by $\Delta E+\varepsilon$, and here raises the barrier:

$$E_b(\varepsilon)=E_b+\frac{\Delta E-\lambda}{2\lambda}\varepsilon+\frac{\varepsilon^2}{4\lambda}.$$

Averaging over a parabolic band with constant $w$ multiplies the classical $C$ at 500 K by 0.52. Including the quantum lattice as well, with (9) interpolated between integer $m$, gives 0.60 relative to (10). The interpolation assumes phonon lines broadened by some tenths of $\hbar\omega$; perfectly sharp lines of a single mode would give about 0.42 when $\Delta E$ is exactly $15\hbar\omega$, but about 0.7 if $\Delta E$ were 5 meV smaller, each relative to (10) at the same $\Delta E$. With broadened lines, the carrier-energy correction exceeds the quantum-lattice one at this temperature.

**Re-emission.** Beyond $Q_c$ the defect level lies in the conduction band. An electron captured on the outward passage may leave before the lattice returns. The golden-rule emission rate is $2\pi w^2g(\varepsilon)/\hbar$, with $g$ the density of states per volume and per spin, summed over valleys, at the instantaneous level height $\varepsilon=V_f-V_i$. For three valleys of density-of-states mass $0.378\,m_e$, its time integral is 0.061 at crossing kinetic energy $k_BT$. For carriers at the band edge, half of the weak captures occur on the outward passage, and re-emission multiplies $C$, averaged over the lattice motion, by 0.986. A carrier with kinetic energy is captured when the level is already inside the band, so it can be re-emitted after either passage; averaging over thermal carriers as well gives a factor of about 0.95. Both changes are small. A larger $w$ would make it matter.

**Real material.** The level depth is in the rough range of the carbon vacancy in 4H-SiC, whose prominent electron trap lies roughly 0.6 to 0.7 eV below the conduction band. That trap involves two-electron charge changes, so 0.60 eV sets a scale here, not the measured energy of single capture by the neutral vacancy. The coupling is a model choice, and $\sigma$ is not a prediction for the vacancy. Real centres break the assumption of equal frequencies: a final well with a frequency only 5% lower, at fixed $\Delta Q$ and $\Delta E$, raises the barrier to 0.119 eV and multiplies the classical $C$ at 500 K by 0.43 (with a quantum lattice and phonon lines of Gaussian width $0.5$ to $1\,\hbar\omega$ the factor is nearer 0.5). A level 0.05 eV shallower, as a shift of the band edge might produce, multiplies the classical $C$ by 1.7 (about 1.6 with a quantum lattice and the same broadening; for a width of $0.3\,\hbar\omega$ the line structure shows through and the two factors become 0.44 and 1.1). By contrast, rough anisotropic masses of 0.6, 0.3 and 0.3 $m_e$ change the mean speed by 2%. At $10^{16}$ electrons per cm³ the density is $2.7\times10^{-4}$ of the band density of states, so Boltzmann statistics suffice. The factors were found one at a time and need not multiply. An error of $k_BT$ in the barrier alone changes $C$ by a factor $e$. To fix $C$ to about 10%, the barrier would have to be known to about $0.1\,k_BT$, or 4 meV at 500 K.

The numerical output below gives the values with more digits.

## Computed results

```
Released energy dE = 0.600 eV; relaxation lam = 0.300 eV
Phonon energy = 0.040 eV; S = 7.50; dE/hw = 15
Free-carrier coupling w = 0.050 eV nm^(3/2)
Displacement = 1.252 amu^(1/2) angstrom
Angular frequency = 6.0771e+13 1/s
Crossing Qc/displacement = -0.5000
Barrier Eb = 0.0750 eV
Rough masses = 0.6, 0.3, 0.3 m_e
Valleys = 3; density mass = 0.3780 m_e
One passage, h=0.1: dynamics 0.06090, LZ 0.06090
One passage, h=0.3: dynamics 0.43193, LZ 0.43192
One passage, h=0.5: dynamics 0.79211, LZ 0.79212
Two passages: phase mean 0.4385, 2p(1-p) 0.4386
Two passages: largest 0.8767, 4p(1-p) 0.8772
Weak-limit ratio at a=0.001: 0.988797
Franck-Condon sum at 500 K = 1.882077e-02
Bessel line strength at 500 K = 1.882077e-02
LZ/quantum ratio at kT=3 hw: 1.00943
LZ/quantum ratio at kT=20 hw: 1.00008
T=300 K: kT=0.02585 eV; C classical=4.2014e-09, quantum=6.8051e-09 cm^3/s; quantum/classical=1.6197
T=500 K: kT=0.04309 eV; C classical=1.0386e-08, quantum=1.1229e-08 cm^3/s; quantum/classical=1.0811
T=700 K: kT=0.06032 eV; C classical=1.4434e-08, quantum=1.4542e-08 cm^3/s; quantum/classical=1.0075
500 K: prefactor of C = 5.9213e-08 cm^3/s
500 K: Boltzmann factor = 0.17540
500 K: mean speed = 2.2595e+07 cm/s
500 K: classical cross section = 4.5965e-16 cm^2
H=1 meV: a=0.00069; LZ/golden outside=0.9918, between=0.9923
H=5 meV: a=0.01727; LZ/golden outside=0.8892, between=0.8995
H=20 meV: a=0.27632; LZ/golden outside=0.3914, between=0.4864
H=50 meV: a=1.72702; LZ/golden outside=0.0361, between=0.1497
Neglected effects at 500 K, factors on C unless stated:
Carrier kinetic energy, classical lattice: 0.5152
Carrier kinetic energy, quantum lattice: 0.5549
Quantum lattice and kinetic energy together: 0.5999
Emission exponent at crossing energy kT: 0.0609
Re-emission inside the band: 0.9856
Final frequency 5% lower: barrier 0.1189 eV, factor 0.4296
Level 0.05 eV shallower: 1.7021
Anisotropic/isotropic mean speed ratio: 1.0202
Band density of states Nc = 3.7641e+19 cm^-3
Electron density = 1.0e+16 cm^-3; n/Nc = 2.6567e-04
```
